Spherical or elongated wafer bow: locating the critical film mismatch

A calculation of wafer bow has to settle early whether one curvature is enough. If the wafer bends into a spherical cap, an axisymmetric model will do, and one scan across a diameter measures the bow. If the cap is unstable, the wafer is more strongly curved along one direction than along the other. An axisymmetric model then follows a state that the wafer leaves, and a single scan depends on its direction. The decision hangs on the film mismatch at which the change occurs. That mismatch can be found by minimising an energy in two curvatures.

**Two curvatures by hand**

Let p and q be the curvatures along two perpendicular directions, in units chosen to make the numbers simple. Take the energy

u = ½(p² + q²) + ½p²q² − m(p + q).

The first term is the cost of bending. The second is the cost of stretching: a flat sheet can be rolled into a cylinder (pq = 0) without stretching, but not made into a dome. The last term is the drive from the film, with load m > 0.

At a minimum both derivatives vanish:

p + pq² = m
q + p²q = m.

Subtracting the second equation from the first gives

(p − q) − pq(p − q) = (p − q)(1 − pq) = 0.

There are two possibilities. Either p = q = k, with k + k³ = m, which is the spherical cap. Or pq = 1, and then the first equation becomes p + q = m. Two real numbers with product 1 and sum m exist if m² ≥ 4, so the second kind of solution starts at m = 2, where p = q = 1.

Take m = 2.5. The elongated solution is p = 2, q = 0.5, with energy

½(4 + 0.25) + ½ − 2.5 × 2.5 = −3.625.

The cap has k = 1.115 and energy k² + ½k⁴ − 5k = −3.559, which is higher. To see whether it is a local minimum, change the curvatures to k + δ and k − δ. Their sum is unchanged, ½(p² + q²) rises by δ², and ½p²q² = ½(k² − δ²)² changes by −k²δ² to second order. The total change is

Δu = (1 − k²)δ².

The cap is therefore a saddle once k > 1. This has a consequence for numerical minimisation. On the line p = q the two components of the gradient are equal, so a steepest-descent or Newton search that starts with p = q stays on that line in exact arithmetic. It reports the cap even when the cap is a saddle. The search must start from unequal curvatures.

**From the layers to three constants**

Now let a disc of radius R have a substrate of Young modulus E_s and thickness h_s, and a film with E_f and h_f. Both are isotropic in the plane and share the Poisson ratio ν. The free film would be larger than the substrate by a uniform strain e. The edge is free and slopes are small. Curvature is positive when the film side is convex, and the deflection w is measured towards the substrate side, so that

w = ½(κx x² + κy y²).

With height z measured towards the film, the strain along x at height z is ε⁰x + zκx, and similarly along y. The film stores energy only for the part of its strain that differs from e.

Write S_s = E_s h_s, S_f = E_f h_f, S = S_s + S_f and g = (h_s + h_f)/2, the distance between the middles of the layers. Place z = 0 at the neutral plane, where ∫E z dz = 0. The products of stretching and bending strains then integrate to zero. The middles of the substrate and film lie at distances S_f g/S and d = S_s g/S from this plane. Each layer contributes its own bending stiffness plus S_i times the square of its distance, and

S_s(S_f g/S)² + S_f(S_s g/S)² = S_s S_f g²/S.

Hence the bending stiffness is

D = [(E_s h_s³ + E_f h_f³)/12 + S_s S_f g²/S]/(1 − ν²).

The mismatch enters the film energy through a term linear in strain, −B_f e(εx + εy) per volume, with B_f = E_f/(1 − ν). Integrated over the film it gives

−B_f h_f e(ε⁰x + ε⁰y) − M(κx + κy), M = B_f h_f d e.

The first part only shifts the preferred in-plane strain by a uniform amount, which the free disc can adopt. It adds a constant to the minimum energy and does not affect the curvatures. The second part is the drive.

**The cost of a dome**

The in-plane strains contain the von Karman terms ½(∂w/∂x)², ½(∂w/∂y)² and ½(∂w/∂x)(∂w/∂y). Eliminating the in-plane displacements gives

∂²ε⁰x/∂y² + ∂²ε⁰y/∂x² − 2∂²ε⁰xy/∂x∂y = −K, K = κxκy.

Let the total in-plane forces per length be Nx = φ_yy, Ny = φ_xx and Nxy = −φ_xy, where subscripts on φ denote derivatives. This satisfies equilibrium. Apart from the uniform shift, the strains are (Nx − νNy)/S, (Ny − νNx)/S and (1 + ν)Nxy/S. Inserting them, the terms in ν cancel and leave

∇⁴φ = −SK.

A free edge carries no force, so φ and its radial derivative can be set to zero at r = R. Since ∇⁴r⁴ = 64, the solution is

φ = −(SK/64)(r² − R²)².

The stretching energy is

(1/2S)∫[(∇²φ)² − 2(1 + ν)(φ_xx φ_yy − φ_xy²)] dA.

The second bracket equals ∂(φ_x φ_yy)/∂x − ∂(φ_x φ_xy)/∂y, so its integral is an edge term, which vanishes because φ_x = 0 there. For the first,

∇²φ = −(SK/8)(2r² − R²).

With s = r²/R², the disc average of (2r² − R²)² is R⁴ ∫₀¹(2s − 1)² ds = R⁴/3. The stretching energy per area is therefore (1/2S)(S²K²/64)(R⁴/3) = SR⁴K²/384, and the full energy per area is

u = SR⁴κx²κy²/384 + (D/2)(κx² + κy² + 2νκxκy) − M(κx + κy).

The in-plane problem has been solved for the assumed shape. The assumption of uniform curvature remains: a real disc can lower its energy further by bending differently near its edge.

**The threshold in general**

Set A = SR⁴/192. The two conditions for a stationary energy are

Aκxκy² + D(κx + νκy) = M
Aκx²κy + D(κy + νκx) = M.

Their difference is

(κx − κy)[D(1 − ν) − Aκxκy] = 0.

The elongated solutions therefore have

κxκy = κ_c², κ_c = √[192(1 − ν)D/S]/R².

Adding the two conditions gives (κx + κy)[Aκ_c² + D(1 + ν)] = 2M. Since Aκ_c² = D(1 − ν), the bracket is 2D and κx + κy = M/D. Real curvatures require M/D ≥ 2κ_c. The critical mismatch is thus

e_c = 2Dκ_c/(B_f h_f d).

With λ = e/e_c, the sum is 2λκ_c, and the quadratic equation with this sum and the product κ_c² gives

κ = κ_c[λ ± √(λ² − 1)].

On the spherical branch, put κ = kκ_c in either condition and divide by Dκ_c:

(1 + ν)k + (1 − ν)k³ = 2λ.

For ν = 0 these are the results of the hand example, with m = 2λ.

Stability follows from the second derivatives. On the spherical branch the stiffness against a change in κx − κy is D(1 − ν) − Aκ², which is positive below κ_c and negative above it. The stiffness against a change in κx + κy is D(1 + ν) + 3Aκ², which is positive. On the elongated branch the determinant of second derivatives is

(D + Aκx²)(D + Aκy²) − (νD + 2Aκ_c²)².

Here νD + 2Aκ_c² = D(2 − ν) and A²κx²κy² = D²(1 − ν)². The terms without κx² + κy² add to D²[1 + (1 − ν)² − (2 − ν)²] = −2D²(1 − ν) = −2DAκxκy. The determinant is therefore

DA(κx − κy)² > 0,

and both diagonal terms are positive, so these states are minima. For |ν| < 1 the bending energy grows in every direction, so a lowest state exists and must be one of those found. It is the cap for λ ≤ 1. For λ > 1 it is either of two elongated states of equal energy, which differ by exchanging x and y.

Replacing e by −e reverses both curvatures and leaves the energy unchanged. A film under tension therefore has the same threshold in |e|, provided that it does not crack first.

**The procedure**

1. Compute S, D, d and the moment M for a given e from the layer data.
2. Minimise u on the line κx = κy = κ to find the spherical state.
3. Evaluate its stiffness against κx − κy, here from the energies at (κ + δ, κ − δ), (κ − δ, κ + δ) and (κ, κ), with δ small compared with κ.
4. Find the mismatch at which this stiffness vanishes, by a bracketed root search.
5. Above that mismatch, minimise u from several unequal pairs of curvatures and keep the lowest result.

For the energy above, the closed formula makes the search unnecessary. The search remains useful when the energy is available only as numbers, for instance when the layers have different Poisson ratios.

**Limits**

For a very thin film, D/S tends to h_s²/[12(1 − ν²)] and d to h_s/2. Then

κ_c = 4h_s/[R²√(1 + ν)]
e_c = (4/3)E_s h_s³/[E_f h_f R²(1 + ν)^(3/2)].

In the uniform model the bow at the threshold, κ_c R²/2, becomes 2h_s/√(1 + ν); for ν = 0.3 it is about 7% smaller if the curvature may vary over the disc. It is set by the substrate thickness and does not depend on the radius. At fixed layer thicknesses, a wafer of twice the diameter reaches the threshold at a quarter of the mismatch.

For small λ the cubic term is negligible and κ = M/[D(1 + ν)], which is the linear result and becomes Stoney's formula for a very thin film. At the threshold this would give k = 2/(1 + ν), or 1.54 for ν = 0.3, where the nonlinear cap has k = 1. In the uniform model, linear theory thus overestimates the curvature by 54% at the threshold. If the curvature may vary over the disc, linear theory overestimates the bow at the corresponding threshold by about 72%.

For large λ the two curvatures of the uniform model approach 2λκ_c = M/D and κ_c/(2λ). The second limit should not be used for a real disc: if the curvature may vary and shapes with more than two lobes are allowed, the smaller bow at λ = 5 is only about half the uniform value for ν = 0.3. The larger bow there is about 10% below the uniform value. The change of shape is continuous but steep at first: in the uniform model the ratio of the two curvatures is 1 at λ = 1, 1.33 at λ = 1.01 and 2.4 at λ = 1.1.

**GaN on a thin sapphire wafer**

Take a 50 µm GaN film on a 650 µm c-plane sapphire wafer with R = 75 mm. Rough values are E_f = 320 GPa, E_s = 430 GPa and ν = 0.30. Sapphire contracts more than GaN on cooling, by roughly 2 × 10⁻⁶ per K, so cooling by 1000 K gives e = 0.20% and a compressed film. The wafer is taken as flat and free of stress before cooling.

The layer sums give S = 295.5 MN/m, D = 12.85 N m and d = 331 µm. Then

κ_c = √(192 × 0.70 × 12.85/295.5×10⁶)/(0.075)² = 0.430 m⁻¹,

a bow of 1.21 mm. The critical moment is 2 × 12.85 × 0.430 = 11.05 N. With B_f = 457 GPa,

e_c = 11.05/(457×10⁹ × 50×10⁻⁶ × 331×10⁻⁶) = 0.00146 = 0.146%.

This corresponds to cooling by 730 K. As a test, the threshold was also found from an energy summed over the layers, with the in-plane displacements relaxed numerically and no stress function used. It agrees to within 3 parts in 10⁵.

The thin-film formula gives 0.118%, which is 19% below the full two-layer value. The main reason is that it omits the film's contribution to D.

After the full cooling λ = 1.369 and √(λ² − 1) = 0.935. The curvatures are

0.430 × (1.369 + 0.935) = 0.99 m⁻¹
0.430 × (1.369 − 0.935) = 0.19 m⁻¹,

a ratio of 5.3. The bows are 2.8 mm and 0.52 mm. In the uniform model the spherical state at the same mismatch has curvature 0.51 m⁻¹ and lies 0.30 J/m² higher. If the curvature may vary over the disc, the energy difference is only about 0.14 J/m². The largest slope at the rim is 0.074, small enough for the von Karman strains.

**How far the numbers can be trusted**

The restriction to uniform curvature can be relaxed by adding polynomials in r, up to r⁸, to both the axisymmetric and the two-lobed parts of the deflection. With one to four terms in each part, the threshold is 1, 1.035, 1.042 and 1.041 times e_c. The uniform model is therefore about 4% low relative to this larger calculation, which gives 0.152%, or 760 K of cooling. Extra freedom lowers the energy of both the cap and the elongated state, so the direction of the shift could not be known beforehand. In the larger calculation a slightly disturbed wafer returns to the axisymmetric shape at 0.9 of the new threshold and becomes elongated at 1.1 of it. After the full cooling its bows are 2.4 mm and 0.57 mm, so the uniform model overestimates the larger one by 16%. If all polynomial shapes up to degree ten are allowed, including those with more than two lobes, the first instability is still two-lobed and the threshold stays at 1.041 e_c. The larger bow remains 2.4 mm and the smaller one becomes 0.55 mm.

The critical cooling is less certain than the critical mismatch, because it is inversely proportional to the rough expansion difference: an error of 10% there changes it by about 10%. The other corrections examined here change the critical mismatch by a similar amount or less. Poisson ratios of 0.29 for the substrate and 0.32 for the film give 0.142%. A film modulus 5% lower, with the substrate unchanged, gives 0.152%. The wafer's weight per area is G = 28.4 N/m². Suppose that the supports under each half of the wafer carry the weight of that half, πR²G/2. The lever arm between the support force and the centre of gravity is then at most R. Averaged along the dividing diameter 2R, the moment per length is at most πGR²/4 = 0.125 N, about 1.1% of the critical moment.

A small directional difference in the moment matters more, and the weight can supply one if the supports favour one direction. If the moment is 0.5% larger along x and 0.5% smaller along y, the curvatures of the uniform model at e_c are already 0.56 and 0.31 m⁻¹. If the curvature may vary, the bows at the same mismatch correspond to mean curvatures of 0.48 and 0.31 m⁻¹. The sharp transition becomes a gradual one, and a measured wafer need not show a clear onset.

The example combines a thin wafer with a thick film, so that the threshold lies within the thermal mismatch. For a 5 µm film on the same wafer the thin-film formula gives about 1.2%, far above the thermal mismatch, so this model predicts a spherical bow. The assumption of a stress-free start can also fail. A growth mismatch of 0.01% of the same sign as the thermal one lowers the critical cooling by 0.0001/(2 × 10⁻⁶ K⁻¹) = 50 K; one of opposite sign raises it by as much.

Cracking is a separate limit. In the uniform model, at the wafer centre and along the strongly curved direction, the film stress runs from about −730 MPa at the interface to about −710 MPa at the top. Along the other direction the compression is greater, because the bending strain that relieves it is smaller. Neither stress opens a crack through the film there. The substrate, however, is under about 250 MPa of tension at the interface. If the curvature may vary over the disc, the centre is less curved: this tension falls to about 195 MPa, and the film stress along the same direction becomes about −770 to −755 MPa. For a rough toughness K_t = 2 MPa m^½ and a geometrical factor of one, the flaw size at which this becomes dangerous is

a = (K_t/σ)²/π = (2/250)²/π m ≈ 20 µm.

With the lower centre tension of 195 MPa it is about 33 µm. When the curvature varies, however, the largest tension at the interface is no longer at the centre: it is again about 250 MPa, at about 0.9 R, so the critical size stays near 20 µm. This is only an order of magnitude. It does not cover damage at the wafer's edge or peeling of the compressed film. The numerical output below lists most of the values used here.

Numbers as computed

```
disc radius R: 75 mm
substrate thickness: 650 um
film thickness: 50 um
substrate Young modulus: 430 GPa
film Young modulus: 320 GPa
Poisson ratio: 0.3
expansion difference: 2 1e-6/K
cooling: 1000 K
mismatch after cooling: 0.2 %
film biaxial modulus: 457.1 GPa
stretching stiffness S: 295.5 MN/m
neutral plane above substrate bottom: 344 um
neutral plane to film middle d: 331 um
bending stiffness D: 12.85 N m
critical curvature: 0.4299 1/m
critical bow: 1.209 mm
critical moment: 11.05 N
critical mismatch, formula: 0.14605 %
critical mismatch, two-curvature search: 0.14606 %
critical mismatch, layered energy: 0.14606 %
critical cooling: 730.3 K
thin-film formula for critical mismatch: 0.118 %
load e/e_c after cooling: 1.369
large curvature after cooling: 0.9908 1/m
small curvature after cooling: 0.1865 1/m
ratio of curvatures: 5.312
bow along strongly curved axis: 2.787 mm
bow along weakly curved axis: 0.5245 mm
unstable spherical curvature: 0.5128 1/m
energy gain over spherical state: 0.2967 J/m^2
largest slope at rim: 0.07431
Ritz threshold / e_c, 1 radial terms per family: 1
Ritz threshold / e_c, 2 radial terms per family: 1.0352
Ritz threshold / e_c, 3 radial terms per family: 1.0416
Ritz threshold / e_c, 4 radial terms per family: 1.0411
Ritz critical mismatch: 0.1521 %
Ritz critical cooling: 760.3 K
Ritz larger bow after cooling: 2.404 mm
Ritz smaller bow after cooling: 0.5658 mm
critical mismatch, Poisson 0.29 / 0.32: 0.142 %
critical mismatch, film modulus 5% lower: 0.1518 %
bound on weight moment / critical moment: 1.13 %
moment imbalance +/-: 0.5 %
larger curvature at e_c with imbalance: 0.5623 1/m
smaller curvature at e_c with imbalance: 0.3125 1/m
centre strain of neutral plane: 0.01538 %
film stress at interface: -731.3 MPa
film stress at top: -712.9 MPa
substrate tension at interface: 245.8 MPa
rough substrate toughness: 2 MPa m^0.5
dangerous flaw size, rough: 21 um
```
